# Threshold shift by a back gate in an ultrathin depleted channel

## Two equal gates and an empty sheet

Take a sheet of negligible thickness halfway between two gates of the same metal, with the same insulator on both sides and no charge anywhere between the gates. The potential then varies linearly from one gate to the other, and the sheet sits at the mean of the two gate voltages, \((V_t+V_b)/2\). If the back-gate voltage \(V_b\) rises by 1 V, the sheet keeps its potential provided that the top-gate voltage \(V_t\) falls by 1 V.

If the insulators differ, let \(C_t\) and \(C_b\) be the capacitances per area from the top and back gates to the sheet. An empty sheet carries no net charge, so its potential \(\phi\) satisfies

\[
C_t(V_t-\phi)+C_b(V_b-\phi)=0,
\qquad
\phi=\frac{C_tV_t+C_bV_b}{C_t+C_b}.
\]

Holding \(\phi\) fixed requires \(C_t\,dV_t+C_b\,dV_b=0\), or \(dV_t/dV_b=-C_b/C_t\). A transistor at threshold is close to this case: its channel holds few electrons, and their number is set by the channel potential. Two things remain to be settled: what the charges in a real channel do to the result, and how thin the channel has to be.

## First derivation: charge balance of a sheet

**Conventions.** The channel is n-type, and \(q>0\) is the elementary charge. The source is grounded and the drain bias is small, so the electrons share the Fermi level of the source. The channel is long and wide compared with both insulator thicknesses, so fields point across the stack. The potential \(\phi\) is zero when the conduction-band edge lies at the Fermi level; raising \(\phi\) lowers the band edge to \(-q\phi\). The constants \(\Phi_t\) and \(\Phi_b\) are the gate voltages at which the insulators are free of field when \(\phi=0\). They contain the work-function differences.

**Threshold** means the top-gate voltage \(V_T\) at which the electron sheet density \(n\) equals a chosen small value \(n_{\rm th}\).

The charges per area on the two gates are \(C_t(V_t-\Phi_t-\phi)\) and \(C_b(V_b-\Phi_b-\phi)\). By Gauss's law they are opposite to the total charge of the sheet, which has three parts:

- electrons, \(-qn\);
- fixed positive charges of density \(N_f\), \(+qN_f\);
- traps with constant density \(D\) per volt and per area, neutral at \(\phi=0\). Raising \(\phi\) fills them with electrons, so their charge is \(-qD\phi\).

Hence

\[
C_t(V_t-\Phi_t-\phi)+C_b(V_b-\Phi_b-\phi)=q\,(n+D\phi-N_f).
\]

**Density and potential.** For a parabolic band of mass \(m\) with degeneracy \(g\) (spins times valleys), the number of states per area is \(g\,k\,dk/(2\pi)\). With \(\varepsilon=\hbar^2k^2/2m\) we have \(k\,dk=m\,d\varepsilon/\hbar^2\), so the density of states is the constant \(gm/(2\pi\hbar^2)\). Filling it with the Fermi function, with \(\varepsilon\) measured from the band edge, gives

\[
n=\frac{gm}{2\pi\hbar^2}\int_0^\infty\frac{d\varepsilon}{1+e^{(\varepsilon-q\phi)/kT}} .
\]

The integrand is the derivative of \(-kT\ln(1+e^{(q\phi-\varepsilon)/kT})\), which vanishes at the upper limit. The lower limit gives

\[
n=N_c\ln\!\left(1+e^{q\phi/kT}\right),\qquad N_c=\frac{gm\,kT}{2\pi\hbar^2}.
\]

This function rises steadily with \(\phi\), so a given density belongs to one potential. At threshold,

\[
\phi_{\rm th}=\frac{kT}{q}\ln\!\left(e^{n_{\rm th}/N_c}-1\right),
\]

which contains neither gate voltage.

**Solving for the threshold.** Put \(n=n_{\rm th}\) and \(\phi=\phi_{\rm th}\) in the charge balance, move the back-gate term to the right, and divide by \(C_t\):

\[
V_T-\Phi_t-\phi_{\rm th}=-\frac{C_b}{C_t}(V_b-\Phi_b-\phi_{\rm th})+\frac{q(n_{\rm th}+D\phi_{\rm th}-N_f)}{C_t}.
\]

Collecting the terms in \(\phi_{\rm th}\),

\[
V_T=\Phi_t+\phi_{\rm th}\left(1+\frac{C_b}{C_t}\right)-\frac{C_b}{C_t}(V_b-\Phi_b)+\frac{q(n_{\rm th}+D\phi_{\rm th}-N_f)}{C_t}.
\]

If \(N_f\) does not change with \(V_b\), the back-gate voltage appears in one term, and

\[
\boxed{\frac{dV_T}{dV_b}=-\frac{C_b}{C_t}}
\]

The minus sign says that a positive back gate attracts electrons, so less top-gate voltage is needed. With \(C_b\ll C_t\) the back gate is a fine adjustment; with \(C_b=C_t\) the slope is \(-1\), as in the opening case.

**What depletion does here.** For a single sheet, the slope did not require \(n_{\rm th}\) to be small. The charge balance can be rearranged as

\[
(C_t+C_b+qD)\phi+qn(\phi)=C_tV_t+C_bV_b+\text{constant}.
\]

The left side rises steadily with \(\phi\), so \(\phi\) and \(n\) depend on the gates through the combination \(C_tV_t+C_bV_b\) alone. A change of \(V_b\) therefore moves the whole curve \(n(V_t)\) sideways without changing its shape. Depletion makes the electron term \(qn_{\rm th}/C_t\) negligible in the value of \(V_T\). It becomes essential to the slope when the channel has thickness, as shown below.

**Traps.** The traps keep their charge along the threshold line because \(\phi\) is fixed there. They do matter when \(V_t\) is swept at fixed \(V_b\). Differentiating the charge balance then gives, with \(n'=dn/d\phi\),

\[
C_t\,dV_t=(C_t+C_b+qD+qn')\,d\phi .
\]

Since \(d\log_{10}n=n'd\phi/(n\ln10)\), the gate voltage needed per decade of density is

\[
S=\frac{dV_t}{d\log_{10}n}=\ln10\;\frac{n}{n'}\;\frac{C_t+C_b+qD+qn'}{C_t}.
\]

Traps thus enlarge the swing \(S\) and leave the back-gate slope unchanged, as long as they lie in the plane of the sheet and stay in equilibrium with the channel.

## Second derivation: follow the change of field

The second route compares two threshold states and asks where the change of field goes. It needs no absolute potentials, and it allows a film of thickness \(t\) and permittivity \(\varepsilon_s\). Let \(z\) be the depth below the top face of the film, and let \(C_t^0\) and \(C_b^0\) be the capacitances of the insulators alone.

Change the back gate by \(\delta V_b\) and the top gate by \(\delta V_t\) so that the device returns to threshold. In a depleted film the electron charge is too small to affect the field, and the fixed charge is the same in both states. Traps inside the film are left out. The change in charge density is then zero, and Gauss's law makes the change of displacement, \(\delta\mathcal D\), uniform from one gate to the other. Count it positive when it points from top to back. The potential change falls along this direction by \(\delta\mathcal D\) times thickness over permittivity, so

\[
\delta V_t-\delta\phi(z)=\delta\mathcal D\left(\frac1{C_t^0}+\frac{z}{\varepsilon_s}\right),
\]

\[
\delta\phi(z)-\delta V_b=\delta\mathcal D\left(\frac{t-z}{\varepsilon_s}+\frac1{C_b^0}\right).
\]

**Where the potential stays fixed.** Treat the film as layers at depths \(z_i\) with densities \(n_i(\phi_i)\). Constant total density means, to first order,

\[
\sum_i n_i'\,\delta\phi(z_i)=0 .
\]

Since \(\delta\phi\) is linear in \(z\), this weighted sum equals \(\left(\sum_i n_i'\right)\delta\phi(\bar z)\), where

\[
\bar z=\frac{\sum_i n_i'z_i}{\sum_i n_i'} .
\]

At densities well below \(N_c\), \(n_i\approx N_ce^{q\phi_i/kT}\), so \(n_i'\approx qn_i/kT\) is proportional to \(n_i\) and \(\bar z\) is the mean depth of the electrons. So \(\delta\phi(\bar z)=0\): the potential is pinned at the centroid of the electrons and tilts about that plane. Setting \(z=\bar z\) in the two voltage equations and dividing the first by the second removes \(\delta\mathcal D\):

\[
\frac{\delta V_t}{\delta V_b}=-\frac{1/C_t^0+\bar z/\varepsilon_s}{1/C_b^0+(t-\bar z)/\varepsilon_s}.
\]

The numerator is the inverse capacitance from the top gate to the centroid, two capacitors in series; the denominator is the same for the back gate. The result is again \(-C_b/C_t\), with both capacitances measured to the charge plane. Taking out the insulator values,

\[
\frac{dV_T}{dV_b}=-\frac{C_b^0}{C_t^0}\;
\frac{1+\bar zC_t^0/\varepsilon_s}{1+(t-\bar z)C_b^0/\varepsilon_s}.
\]

For \(t\to0\) the last fraction tends to 1. "Ultrathin" therefore means \(tC_t^0/\varepsilon_s\ll1\) and \(tC_b^0/\varepsilon_s\ll1\): the film must be thin compared with each insulator after every thickness is divided by its own dielectric constant.

**How empty is depleted?** At fixed total density, electrons can still move from one face to the other. This alters the potential by at most about \(qnt/\varepsilon_s\), and the result above is safe when this is small compared with \(kT/q\). The condition is cautious for a threshold defined by the total density: in the ten-layer film below, at the density where the two are equal, the centroid formula is off by 3% at \(V_b=0\) and by 0.2% or less at \(V_b=\pm10\) V. When a single layer is treated as one plane of charge, there is nowhere to move, and this restriction disappears.

## A monolayer between HfO2 and SiO2

The example has 10 nm of HfO2 (dielectric constant 18) above the channel and 90 nm of SiO2 (3.9) below it. The channel is 0.65 nm thick with dielectric constant 6, electron mass \(0.5\,m_e\) and \(g=4\), in the regime of monolayer MoS2. These are rough typical values. The gate offsets \(\Phi_t=\Phi_b=0.5\) V and the threshold density \(10^{10}\ \mathrm{cm^{-2}}\) are round choices, and \(T=300\) K.

The insulators alone have capacitances of 1.594 and 0.0384 µF/cm², so the simplest estimate of the slope is

\[
-\frac{0.03837}{1.5938}=-0.0241 .
\]

With the charge at the middle of the layer, the capacitances become 1.452 and 0.0383 µF/cm², and

\[
\frac{dV_T}{dV_b}=-\frac{0.03828}{1.4522}=-0.0264 .
\]

The second magnitude is 9.5% larger than the first. The half-layer counts as \(0.325/6=0.054\) nm, against \(10/18=0.556\) nm for the HfO2. A layer one molecule thick is thus not negligible beside a thin insulator of high dielectric constant. The size of the excess follows the assumed layer constant: it would be 14% for a value of 4 and 7% for 8. When the layer thickness is reduced tenfold and a hundredfold with all else held fixed, the excess falls to 0.95% and 0.095%, in proportion to the thickness.

The threshold potential follows from \(N_c=1.08\times10^{13}\ \mathrm{cm^{-2}}\). Because \(n_{\rm th}\ll N_c\),

\[
\phi_{\rm th}\approx(25.85\ \mathrm{mV})\ln\frac{10^{10}}{1.08\times10^{13}}=-0.181\ \mathrm V .
\]

At \(V_b=0\), without traps or fixed charge,

\[
V_T=0.5-0.1806(1.0264)+0.0264(0.5)+0.0011=0.329\ \mathrm V .
\]

The last term, 1.1 mV, is the electrons' own contribution. Between \(V_b=-20\) and \(+20\) V the threshold moves from 0.856 to \(-0.198\) V, a shift of \(-1.05\) V, which is \(-0.02636\times40\) V.

These formulas were tested against a numerical solution of Gauss's law through the stack, with self-consistent electrons and a root search for \(V_T\). The slope was \(-0.02636\) from both. It kept this value at a density of \(5\times10^{12}\ \mathrm{cm^{-2}}\), at 350 K, and with \(10^{12}\) traps per cm² and volt. The same traps raised the swing from 63.7 to 70.2 mV per decade.

The displacements show the field passing through the channel. At \(V_b=20\) V, the displacement entering the channel from the back is 0.7533 µC/cm² and that from the top is \(-0.7517\) µC/cm². Their sum, 0.0016 µC/cm², is the charge \(qn_{\rm th}\) that the gates balance. About 99.8% of the back-gate flux continues to the top gate.

## A thicker film, and the loss of depletion

Now replace the monolayer by a model film of ten identical, uncoupled layers, 6.5 nm thick in total, between the same insulators. Holes are left out. The threshold density is lowered to \(10^8\ \mathrm{cm^{-2}}\), so that \(qnt/\varepsilon_s\) is about 0.02 mV and the film is safely depleted.

| \(V_b\) (V) | \(\bar z\) (nm) | slope |
|---|---|---|
| −10 | 0.46 | −0.0262 |
| 0 | 3.12 | −0.0455 |
| 10 | 6.04 | −0.0675 |

A negative back gate pushes the electrons to the top face; a positive one draws them to the back, where the top gate acts on them through the whole film. For the last row, the centroid formula gives

\[
-0.02407\times\frac{1+(6.043/6)/0.556}{1+(0.457/6)/23.1}=-0.0675,
\]

where \(0.556\) and \(23.1\) nm are the insulator thicknesses divided by their dielectric constants. The numerical slopes agreed with this formula in all three cases. The graph of \(V_T\) against \(V_b\) is now curved, and a single ratio of insulator capacitances no longer describes it. The values in the first and last rows belong to uncoupled layers. If electrons hop between layers with 0.18 eV, which corresponds to an out-of-plane mass of \(0.5\,m_e\), confinement keeps them away from the faces: the centroids become 1.2 and 5.3 nm and the slopes \(-0.032\) and \(-0.062\). The centroid formula still gives these slopes.

A stronger failure appears when the back of the film fills with electrons. Define threshold for this purpose by a density of \(10^{10}\ \mathrm{cm^{-2}}\) in the top layer alone. The plane of interest is then fixed, and for a depleted film the second derivation predicts the same slope at every \(V_b\). At \(V_b=-10\) V the film is depleted and the slope is \(-0.0253\). At \(V_b=20\) V the film holds \(4.2\times10^{12}\) electrons per cm² and the slope is \(-0.0004\), about sixty times smaller.

The reason is that \(\delta\mathcal D\) is no longer uniform. A potential change \(\delta\phi\) at the back now calls up a charge \(-qn'\delta\phi\). The low-density estimate \(n'\approx qn/kT\) gives the electrons a capacitance \(qn'\) of about 26 µF/cm². It is too high by about a tenth here, because \(n\) is not far below \(N_c\), but the film itself has only \(\varepsilon_s/t\approx0.8\) µF/cm². Most of the added back-gate flux ends on these electrons before it can reach the top layer. Lumping them into one capacitor at the back face would let about 3% of the flux through. They are in fact spread over several layers (2.8, 0.7 and \(0.3\times10^{12}\ \mathrm{cm^{-2}}\) in the last three), each screening in turn, and less than 2% gets through.

## What each derivation assumes

Both derivations assume fields directed across the stack, a small drain bias, constant permittivities, gates that behave as metals, and fixed charge that does not respond to \(V_b\). They differ in what they ask of the channel.

The charge balance assumes a single plane of charge whose position is known. In return it holds at any density, admits equilibrium traps in that plane, and gives the value of \(V_T\) and the swing as well as the slope. The band formula is needed for the value; for the slope it is enough that \(n\) rises steadily with \(\phi\).

The field argument needs neither gate offsets nor a band model to obtain the slope once \(\bar z\) is known. It finds the plane to which the capacitances must be measured, and so shows what "ultrathin" means. Its price is that a film of several layers must be depleted. For a single layer without traps the two arguments coincide, since a fixed density leaves no charge free to change.

## The model beside a real device

Dual-gated MoS2 transistors with insulators of these kinds are real devices, but their dielectric constants, interface layers and gate offsets vary from sample to sample. A seed layer or gap under the HfO2 would lower \(C_t\) and steepen the slope. The back gate is usually doped silicon, which depletes for one sign of gate charge and so lowers \(C_b\). Over this sweep, in equilibrium, the local slope drops by at most about 0.2%, 2% and 11% for doping of \(10^{20}\), \(10^{19}\) and \(10^{18}\ \mathrm{cm^{-3}}\). The assumption of unchanging charge can also fail, because slow traps can charge or discharge during a sweep. Even fast traps alter the slope somewhat if they sit at the faces of the layer, because only the potential of the charge plane is fixed at threshold; here \(10^{12}\) traps per cm² and volt change it by about 1% and \(10^{13}\) by about 9%, steepening it at the top face and flattening it at the back face. In this model, \(10^{12}\ \mathrm{cm^{-2}}\) of added positive charge in the channel plane shifts \(V_T\) by \(-110\) mV. If that much charge built up during the 40 V sweep, it would change the total shift by about 10%, making it larger or smaller according to the sign of the charge. Parts of the channel not covered by the top gate, and the contacts, also respond to the back gate. A threshold read from the current can include their resistance, which is not estimated here.

Four further effects were estimated for these numbers:

- Heating from 300 to 350 K at \(V_b=0\), with fixed gate offsets, lowers \(V_T\) by 36 mV and leaves the slope unchanged.
- The largest insulator fields are 0.49 MV/cm in HfO2 and 2.25 MV/cm in SiO2, below rough breakdown fields of 4 and 10 MV/cm.
- With rough barriers of 2 and 3 eV and rough tunnelling masses of 0.2 and \(0.4\,m_e\), the tunnelling probabilities through defect-free insulators are about \(10^{-26}\) and \(10^{-43}\). A change of \(0.1\,m_e\) in either mass moves them by five to eight decades, which still leaves them negligible. Leakage through defects is not included.
- Up to 95 mV drops across the monolayer. In a crude hard-wall box model, the resulting distortion of the electron state lowers its energy by about 0.06 meV, far less than \(kT\), and moves its centroid by less than 0.001 nm, which changes \(C_t\) by about 0.02%.

The slope can also be read backwards. If \(C_b\) is known and the conditions above hold, a measured slope \(s\) gives \(C_t=-C_b/s\). This is the capacitance to the charge plane; here it is 9% below that of the HfO2 alone. The full set of values is in the numerical output below.

## Calculated quantities

```
HfO2: 10 nm, kappa 18
SiO2: 90 nm, kappa 3.9
layer: 0.65 nm, kappa 6
electron mass 0.5 m_e, degeneracy g = 4
gate offsets top, back: 0.5, 0.5 V
T = 300 K, kT/q = 25.85 mV
n_th = 1.0e+10 cm^-2
N_c = 1.080e+13 cm^-2
phi_th = -0.1806 V
bare C_t = 1.5938 uF/cm2
bare C_b = 0.03837 uF/cm2
C_t to charge plane = 1.4522 uF/cm2
C_b to charge plane = 0.03828 uF/cm2
-C_b/C_t, bare insulators = -0.02407
-C_b/C_t, charge plane = -0.02636
grid slope, monolayer = -0.02636
grid slope at n = 5e12 cm^-2: -0.02636
grid slope with traps: -0.02636
grid slope at 350 K: -0.02636
V_b = -20 V: V_T = 0.8562 V
V_b = -10 V: V_T = 0.5926 V
V_b = 0 V: V_T = 0.3290 V
V_b = 10 V: V_T = 0.0654 V
V_b = 20 V: V_T = -0.1982 V
V_T change over full V_b range: -1.0544 V
q n_th/C_t = 1.103 mV
trap density: 1.0e+12 per cm2 per V
swing without traps: 63.66 mV/decade
swing with traps: 70.23 mV/decade
layer 0.6500 nm: slope excess 9.493 %
layer 0.0650 nm: slope excess 0.951 %
layer 0.0065 nm: slope excess 0.095 %
ten-layer film: 6.50 nm, n = 1e+08 cm^-2
film V_b -10 V: centroid 0.458 nm, slope -0.02624
film V_b 0 V: centroid 3.116 nm, slope -0.04547
film V_b 10 V: centroid 6.043 nm, slope -0.06749
top-layer slope, depleted (V_b -10 V): -0.02525
top-layer slope, screened (V_b 20 V): -0.00043
film density when screened: 4.15e+12 cm^-2
V_b -20 V: D top 0.7794, back -0.7778 uC/cm2
V_b 20 V: D top -0.7517, back 0.7533 uC/cm2
largest HfO2 field: 0.489 MV/cm
largest SiO2 field: 2.252 MV/cm
rough breakdown: 4, 10 MV/cm
barriers HfO2, SiO2: 2, 3 eV
tunnel masses HfO2, SiO2: 0.2, 0.4 m_e
log10 transmission HfO2: -26.3
log10 transmission SiO2: -43.3
V_T shift by +1e12 cm^-2 slow charge: -110.3 mV
V_T shift from 300 to 350 K: -35.7 mV
largest drop across layer: 95.2 mV
layer polarization energy: -0.0551 meV
```
